# Substrate current from the ionisation integral: solution key

## Question (25 marks)

A model silicon nMOSFET is biased in saturation. Voltages are measured from the source, and the gate and body voltages are fixed. The drain voltage $V_d$ exceeds the saturation voltage $V_{dsat}$, and the excess is written $U=V_d-V_{dsat}>0$. The coordinate $x$ is the distance from the drain end of the channel back towards the source. The magnitude of the lateral field is

$$E(x)=E_m e^{-x/l},\qquad x\ge 0 .$$

The field therefore rises exponentially towards the drain, where it reaches $E_m$. The profile is continued to zero field, and the voltage across all of it is $U$. An electron creates on average

$$\alpha(E)=A\,e^{-B/E}$$

electron–hole pairs per unit length of path. Holes do not ionise. Every hole created leaves through the substrate, every electron leaves through the drain, and the substrate current $I_{sub}$ has no other source. Currents are steady and are quoted as positive magnitudes.

The assumed parameters are $A=$ 2 × 10⁶ cm⁻¹, $B=$ 1.7 × 10⁶ V/cm, $l=$ 100 nm and $V_{dsat}=$ 1 V.

**(a)** Derive the leading form of $I_{sub}/I_d$ from the continuity equation and an integral over the field. (8 marks)

**(b)** Derive it again by bounding the generation rate and integrating over position near the drain. (8 marks)

**(c)** Show how the result gives a straight line, and evaluate it for three drain voltages. (5 marks)

**(d)** State what each derivation assumes. (4 marks)

**Result to be reached**

$$\frac{I_{sub}}{I_d}\simeq M-1\simeq\frac{A\,l\,E_m}{B}\,e^{-B/E_m}=\frac{A}{B}\,U\,e^{-Bl/U}.$$

Here $I_d$ is the current at the drain terminal, $I_s$ is the electron current entering from the source, and $M=I_d/I_s$ is the multiplication factor. The sign $\simeq$ means that the ratio of the two sides tends to 1 when $B/E_m\to\infty$ with $A$ and $l$ fixed.

Both answers use the abbreviations

$$z=\frac{B}{E_m},\qquad J=\int_0^\infty \alpha\big(E(x)\big)\,dx,\qquad J_0=\frac{A\,l}{z}\,e^{-z}.$$

$J$ is the ionisation integral, and $J_0$ is the leading form to be established.

## Part (a): continuity equation and integral over the field

### Step 1. From the currents to the ionisation integral (2 marks)

Let $I_n(x)$ be the electron current through the plane at $x$. Electrons travel towards smaller $x$, and each of them, whether it came from the source or was created on the way, produces pairs at the rate $\alpha$ per unit length. Hence

$$-\frac{dI_n}{dx}=\alpha\big(E(x)\big)\,I_n .$$

The boundary values are $I_n(\infty)=I_s$ and $I_n(0)=I_d$. Separating the variables and integrating over the whole profile gives

$$\ln\frac{I_d}{I_s}=J,\qquad M=e^{J}.$$

Current conservation for the device reads $I_d=I_s+I_{sub}$. Two ratios follow:

$$\frac{I_{sub}}{I_s}=M-1=e^{J}-1,\qquad \frac{I_{sub}}{I_d}=1-\frac1M=1-e^{-J}.$$

They differ in second order in $J$, and each equals $J$ in first order. For the ratio to the drain current, the inequalities

$$J-\tfrac12J^2\le 1-e^{-J}\le J,\qquad J\ge 0,$$

bound the difference from $J$.

### Step 2. From position to field (2 marks)

Take the new variable

$$u=\frac{B}{E(x)}=z\,e^{x/l}.$$

Then $du/u=dx/l$. The drain $x=0$ corresponds to $u=z$, and $x\to\infty$ corresponds to $u\to\infty$. The ionisation integral becomes

$$J=A\,l\int_z^\infty\frac{e^{-u}}{u}\,du=A\,l\,E_1(z),$$

where $E_1$ denotes the exponential integral defined by this expression. No approximation has entered $J$ up to this point.

### Step 3. The leading term and its bounds (2 marks)

Integration by parts, with $1/u$ differentiated and $e^{-u}$ integrated, gives

$$E_1(z)=\frac{e^{-z}}{z}-\int_z^\infty\frac{e^{-u}}{u^2}\,du .$$

The remaining integral is positive, so $E_1(z)<e^{-z}/z$. In that integral $1/u^2\le 1/(zu)$, so it is smaller than $E_1(z)/z$. Therefore

$$E_1(z)>\frac{e^{-z}}{z}-\frac{E_1(z)}{z}
\quad\Longrightarrow\quad E_1(z)>\frac{e^{-z}}{z+1}.$$

Multiplication by $A\,l$ puts the ionisation integral between two limits:

$$\frac{z}{z+1}<\frac{J}{J_0}<1 .$$

The lower limit tends to 1 as $z\to\infty$, so $J/J_0\to1$. With $A\,l$ fixed, $J_0$ tends to zero in the same limit, and so does $J$. Step 1 then gives $I_{sub}/(I_dJ)\to1$ and $(M-1)/J\to1$. Together these limits establish

$$\frac{I_{sub}}{I_d}\simeq M-1\simeq J_0=\frac{A\,l\,E_m}{B}\,e^{-B/E_m}.$$

### Step 4. From peak field to drain voltage (2 marks)

The voltage across the profile is the integral of the field:

$$U=\int_0^\infty E_m e^{-x/l}\,dx=l\,E_m .$$

Thus $E_m=U/l$ and $z=Bl/U$. Substitution gives

$$\frac{I_{sub}}{I_d}\simeq\frac{A}{B}\,U\,e^{-Bl/U}.$$

## Part (b): bounded generation and integration near the drain

This answer solves no differential equation and uses no exponential integral.

### Step 1. Count the holes (2 marks)

At the plane $x$, the current $I_s$ is carried by electrons from the source and $I_n(x)-I_s$ by electrons created on the way. Let the created electrons ionise at a rate $\beta(x)$ per unit length, with $0\le\beta\le\alpha$. The hole current generated per unit length is

$$g(x)=\alpha I_s+\beta\,(I_n-I_s).$$

Generation adds electrons on the way to the drain, so $I_s\le I_n\le I_d$. It follows that $\alpha I_s\le g\le\alpha I_d$. Since every hole leaves through the substrate, $I_{sub}=\int_0^\infty g\,dx$, and hence

$$J\,I_s\le I_{sub}\le J\,I_d .$$

Insert $I_s=I_d-I_{sub}$ on the left and solve for the ratio:

$$\frac{J}{1+J}\le\frac{I_{sub}}{I_d}\le J .$$

Division of the same pair of inequalities by $I_s$ gives $J\le M-1\le JM$. For $J<1$ the right-hand inequality becomes $M-1\le J/(1-J)$. Both ratios therefore reduce to $J$ when $J\to0$.

### Step 2. Find where the pairs are created (2 marks)

With $s=x/l$ the integral reads

$$J=A\,l\int_0^\infty e^{-z e^{s}}ds=A\,l\,e^{-z}\int_0^\infty e^{-z(e^{s}-1)}ds .$$

The integrand is largest at the drain, $s=0$. Split the exponent there into its linear part and the rest:

$$e^{s}-1=s+h(s),\qquad h(s)=e^{s}-1-s\ge0 .$$

Laplace's method keeps the linear part:

$$J\simeq A\,l\,e^{-z}\int_0^\infty e^{-zs}ds=\frac{A\,l}{z}e^{-z}=J_0 .$$

In terms of distance, the retained integrand falls off as $e^{-x/d}$ with

$$d=\frac{l}{z}=\frac{l\,E_m}{B}.$$

The leading form is thus the ionisation rate at the drain multiplied by an effective length: $J_0=\alpha(E_m)\,d$.

### Step 3. Bound what was left out (2 marks)

Because $h\ge0$, the discarded factor $e^{-zh}$ is at most 1, and $J\le J_0$.

For a lower bound, regard $p(s)=z\,e^{-zs}$ as a probability density on $s\ge0$, and let angle brackets denote the average with it. Then

$$\frac{J}{J_0}=\big\langle e^{-zh}\big\rangle .$$

The function $e^{-y}$ is convex, so Jensen's inequality gives $\langle e^{-zh}\rangle\ge e^{-z\langle h\rangle}$. For $z>1$ the required averages are

$$\langle e^{s}\rangle=\frac{z}{z-1},\qquad \langle s\rangle=\frac1z,$$

and they combine to

$$\langle h\rangle=\frac{z}{z-1}-1-\frac1z=\frac{1}{z-1}-\frac1z=\frac{1}{z(z-1)} .$$

Hence

$$e^{-1/(z-1)}\le\frac{J}{J_0}\le1\qquad(z>1).$$

The lower bound tends to 1 as $z\to\infty$, which justifies the Laplace step.

### Step 4. Insert the voltage (2 marks)

The antiderivative of $E(x)$ is $-l\,E(x)$. The field is $E_m$ at the drain and zero at the far end, so the voltage across the profile is $U=l\,E_m$. The effective length becomes $d=U/B$, and the drain-end rate becomes $\alpha(E_m)=A\,e^{-Bl/U}$. Their product is

$$\frac{I_{sub}}{I_d}\simeq M-1\simeq\frac{U}{B}\,A\,e^{-Bl/U},$$

in agreement with part (a).

## Part (c): straight line and numerical values

### Step 1. Slope and intercept (2 marks)

Divide the result by $U$ and take the logarithm, with voltages in volts:

$$\ln\frac{I_{sub}}{I_d\,(V_d-V_{dsat})}\simeq\ln\frac AB-\frac{B\,l}{V_d-V_{dsat}} .$$

Plotted against $1/(V_d-V_{dsat})$, the leading form is a straight line of slope $-Bl$ and intercept $\ln(A/B)$. For the assumed parameters $Bl=$ 17.0 V and $A/B=$ 1.18 V⁻¹.

The full integral shows how far the slope can depart from this value. Since $U=Bl/z$, the ordinate formed with $J$ is

$$Y=\ln\frac JU=\ln\frac AB+\ln\big[z\,E_1(z)\big],\qquad
\frac{dY}{dz}=\frac1z\left[1-\frac{e^{-z}}{E_1(z)}\right].$$

The bounds of part (a) are equivalent to $z<e^{-z}/E_1(z)<z+1$. Therefore

$$-1<\frac{dY}{dz}<-\left(1-\frac1z\right).$$

Multiplication by $Bl$ converts this into the slope against $1/U$. For $z>1$ its magnitude lies between $Bl(1-1/z)$ and $Bl$.

### Step 2. Values for the model transistor (3 marks)

At $V_d=$ 3 V the excess voltage is 2.00 V. The calculation then runs as follows.

- Peak field: $E_m=U/l=$ 2.00 × 10⁵ V/cm, so $z=$ 8.50.
- Ionisation rate at the drain: $\alpha(E_m)=$ 407 cm⁻¹.
- Effective length: $d=$ 11.8 nm.
- Leading form: $J_0=\alpha(E_m)\,d=$ 4.79 × 10⁻⁴.
- Full integral: $J=A\,l\,E_1(z)=$ 4.32 × 10⁻⁴.

For a drain current of 1 mA, the leading form gives a substrate current of 479 nA. The expression $I_d(1-e^{-J})$ gives 432 nA.

The three drain voltages compare as follows. The last two columns are the lower bounds on $J/J_0$ from parts (a) and (b).

| $V_d$ (V) | $z$ | $J_0$ | $J$ | $J/J_0$ | $z/(z+1)$ | $e^{-1/(z-1)}$ |
|---|---|---|---|---|---|---|
| 2.5 | 11.3 | 2.11 × 10⁻⁵ | 1.95 × 10⁻⁵ | 0.924 | 0.919 | 0.908 |
| 3 | 8.50 | 4.79 × 10⁻⁴ | 4.32 × 10⁻⁴ | 0.903 | 0.895 | 0.875 |
| 3.5 | 6.80 | 0.00328 | 0.00290 | 0.884 | 0.872 | 0.842 |

In every row $J/J_0$ lies above both lower bounds and below 1.

Now draw a straight line through the first and last points of $Y$, and read the parameters from it as if the leading form held.

- The slope, divided by $-B$, gives an apparent length of 99.0 nm.
- The intercept gives an apparent $A/B$ of 0.972 V⁻¹.

Both readings are low. By the mean value theorem, the slope of the line equals the slope of $Y$ at some point between the two, so its magnitude is less than $Bl$. The ordinates lie below the ideal line because $J<J_0$. Extending a line that starts lower and rises less steeply towards $1/U=0$ gives a lower intercept. In this example the relative error of the length is smaller than that of $A/B$.

## Part (d): what each derivation assumes

### Common to both (2 marks)

1. The rate $\alpha$ for electrons from the source depends on the field at the same position, through $A\,e^{-B/E}$ with constant $A$ and $B$.
2. Holes do not ionise. All created holes reach the substrate and all electrons reach the drain.
3. The leading form is the limit $B/E_m\to\infty$ with $A$ and $l$ fixed, in which $J\to0$ as well.
4. For the straight line, $l$ and $V_{dsat}$ keep their values while $V_d$ changes.
5. The exponential profile continues to zero field and carries the whole of $U$.

The fifth premise puts $U$ itself into the plot. Suppose instead that the profile starts at a field $E_s$, with $0<E_s<E_m$, at the point where the potential is $V_{dsat}$. The same integrals then give

$$U=l\,(E_m-E_s),\qquad J=A\,l\left[E_1\!\left(\frac{B}{E_m}\right)-E_1\!\left(\frac{B}{E_s}\right)\right].$$

If $B/E_s-B/E_m\gg1$ as well as $B/E_m\gg1$, the leading term comes from the drain end, where $l\,E_m=U+l\,E_s$. The straight-line form then requires $U+l\,E_s$ in place of $U$, both in the ordinate and in the abscissa.

### Particular to part (a) (1 mark)

The continuity equation assigns the rate $\alpha$ to created electrons as well as to those from the source. This premise yields the closed form $M=e^{J}$. The substitution $du/u=dx/l$ uses the exponential profile at every position, and yields the closed form $J=A\,l\,E_1(z)$. The bounds on $J/J_0$ hold for every $z>0$.

### Particular to part (b) (1 mark)

Created electrons may ionise at any rate between zero and $\alpha$, so the current ratio is bounded instead of being given in closed form. The Laplace step uses the field and its slope at the drain. It amounts to replacing the profile by $E_m/(1+x/l)$, which has the same value and slope at $x=0$ and for which the ionisation integral equals $J_0$. The replacement serves the ionisation integral alone: the voltage $U=l\,E_m$ is still taken from the exponential profile. The lower bound from Jensen's inequality requires $z>1$, which holds in all three rows of the table.